# Counting Two-Ligand Patterns on a Periodic Two-by-Two Square Surface Cell: a program that tests the result

```python
# Result under test: two ligands A (0) and B (1) on a periodic 2 x 2 square
# cell form 7 classes under translations and 6 under full square symmetry.
# Burnside: classes = average over the group of the number of fixed patterns.
# Site index = 2*y + x. An operation maps r to M r + t (mod 2).
# Energy model: G per ligand B plus W per unlike neighbour bond, in meV.
# Each site owns one bond to the right and one upward (8 bonds per cell).
from itertools import product
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.linalg import eigh

SITES = [(0, 0), (1, 0), (0, 1), (1, 1)]
IDENTITY = np.eye(2, dtype=int)
SWAP = np.array([[0, 1], [1, 0]])
POINT_OPS = [np.diag([sx, sy]) @ m for m in (IDENTITY, SWAP)
             for sx in (1, -1) for sy in (1, -1)]


def site_permutation(matrix, shift):
    images = [(matrix @ np.array(r) + np.array(shift)) % 2 for r in SITES]
    return tuple(int(2 * r[1] + r[0]) for r in images)


def cycle_lengths(perm):
    seen, lengths = set(), []
    for start in range(len(perm)):
        length, site = 0, start
        while site not in seen:
            seen.add(site)
            site = perm[site]
            length += 1
        if length:
            lengths.append(length)
    return lengths


def move(pattern, perm):
    new = [None] * len(perm)
    for site, target in enumerate(perm):
        new[target] = pattern[site]
    return tuple(new)


def find_orbits(patterns, image_function, operations):
    visited, orbits = set(), []
    for pattern in patterns:
        if pattern not in visited:
            orbit = {image_function(pattern, op) for op in operations}
            assert pattern in orbit and not (orbit & visited)
            visited |= orbit
            orbits.append((pattern, orbit))
    return orbits


def burnside(perms, labels):
    total = sum(labels ** len(cycle_lengths(p)) for p in perms)
    assert total % len(perms) == 0
    return total // len(perms)


translations = [site_permutation(IDENTITY, t) for t in SITES]
square_full = [site_permutation(m, t) for m in POINT_OPS for t in SITES]
square = sorted(set(square_full))
assert len(square_full) == 32 and len(square) == 8
assert all(square_full.count(p) == 4 for p in square)
for group in (translations, square):
    assert all(move(p, q) in group for p in group for q in group)

# Explicit orbits against cycle counting, for one to four labels
for labels in range(1, 5):
    patterns = list(product(range(labels), repeat=4))
    n_trans = len(find_orbits(patterns, move, translations))
    n_square = len(find_orbits(patterns, move, square))
    assert n_trans == burnside(translations, labels)
    assert n_square == burnside(square, labels) == burnside(square_full, labels)
    q = labels
    assert 4 * n_trans == q**4 + 3 * q**2
    assert 8 * n_square == q**4 + 2 * q**3 + 3 * q**2 + 2 * q
    if labels == 3:
        three_label_counts = (n_trans, n_square)

patterns = sorted(product((0, 1), repeat=4), key=lambda p: (sum(p), p))
trans_orbits = find_orbits(patterns, move, translations)
classes = find_orbits(patterns, move, square)
assert len(trans_orbits) == 7 and len(classes) == 6
for perm in square:
    fixed = sum(move(p, perm) == p for p in patterns)
    assert fixed == 2 ** len(cycle_lengths(perm))
for pattern, orbit in classes:
    stabilizer = sum(move(pattern, p) == pattern for p in square)
    assert len(orbit) * stabilizer == len(square)


def composition_counts(perms):
    total = np.zeros(5)
    for perm in perms:
        poly = np.array([1.0])
        for length in cycle_lengths(perm):
            factor = np.zeros(length + 1)
            factor[0] = factor[-1] = 1
            poly = np.convolve(poly, factor)
        total += poly
    return total / len(perms)


inventories = []
for group, orbits in ((translations, trans_orbits), (square, classes)):
    explicit = np.bincount([sum(p) for p, _ in orbits], minlength=5)
    assert np.allclose(explicit, composition_counts(group))
    inventories.append(explicit.tolist())


def unlike_bonds(pattern, size=2):
    grid = np.array(pattern).reshape(size, size)
    along_x = int((grid != np.roll(grid, -1, axis=1)).sum())
    along_y = int((grid != np.roll(grid, -1, axis=0)).sum())
    diagonal = sum(int((grid != np.roll(grid, (-1, s), axis=(0, 1))).sum())
                   for s in (1, -1))
    return along_x, along_y, diagonal


signatures = {(sum(p), sum(unlike_bonds(p)[:2])) for p in patterns}
assert len(signatures) == 6

# Unreconstructed zinc-blende (001), top Cd atoms on a square net:
# which point operations keep the bonds of a top Cd atom?
bonds = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
# components along the net axes [110] and [1-10], height kept
net_bonds = {((x + y) // 2, (x - y) // 2, z) for x, y, z in bonds}
face_ops = []
for m in POINT_OPS:
    turned = {tuple(int(c) for c in m @ np.array(b[:2])) + (b[2],)
              for b in net_bonds}
    if turned == net_bonds:
        face_ops.append(m)
assert len(face_ops) == 4 and all(m[0, 1] == 0 for m in face_ops)
face_group = [site_permutation(m, t) for m in face_ops for t in SITES]
face_classes = len(find_orbits(patterns, move, face_group))
assert face_classes == burnside(face_group, 2) == 7

# Ligand B tilted along one of four net directions; A upright
TILTS = [(0, 0), (1, 0), (-1, 0), (0, 1), (0, -1)]


def turn(vector, m):
    return tuple(int(c) for c in m @ np.array(vector))


tilt_ops, fixed_total = [], 0
for m in POINT_OPS:
    table = {v: turn(v, m) for v in TILTS}
    for t in SITES:
        perm = site_permutation(m, t)
        tilt_ops.append((perm, table))
        fixed = 1
        for length in cycle_lengths(perm):
            power = np.linalg.matrix_power(m, length)
            fixed *= sum(turn(v, power) == v for v in TILTS)
        fixed_total += fixed


def move_tilted(pattern, operation):
    perm, table = operation
    return move(tuple(table[v] for v in pattern), perm)


tilt_classes = len(find_orbits(product(TILTS, repeat=4), move_tilted, tilt_ops))
assert tilt_classes * 32 == fixed_total

# Worked example: chosen model parameters, energies in meV
TEMPERATURE, HOT = 300.0, 350.0
G, W = 10.0, -15.0
ANISOTROPY, W_DIAGONAL = 4.0, -3.0
VACANT = 0.05
LATTICE_NM, CHAIN_NM2 = 0.61, 0.20


def thermal_energy(temperature):
    return 1000 * k_boltzmann * temperature / e_charge


def energy(pattern, wx=W, wy=W, wd=0.0, size=2):
    bx, by, bd = unlike_bonds(pattern, size)
    return G * sum(pattern) + wx * bx + wy * by + wd * bd


def pattern_shares(temperature=TEMPERATURE, **couplings):
    kt = thermal_energy(temperature)
    weights = {p: np.exp(-energy(p, **couplings) / kt) for p in patterns}
    total = sum(weights.values())
    return {p: w / total for p, w in weights.items()}


def coverage_of(shares):
    return sum(s * sum(p) / 4 for p, s in shares.items())


kt = thermal_energy(TEMPERATURE)
for _, orbit in classes:
    assert np.ptp([energy(p) for p in orbit]) < 1e-12
wx, wy = W + ANISOTROPY / 2, W - ANISOTROPY / 2
for _, orbit in trans_orbits:
    assert np.ptp([energy(p, wx, wy) for p in orbit]) < 1e-12
assert max(np.ptp([energy(p, wx, wy) for p in o]) for _, o in classes) > 1

class_energy = np.array([energy(p) for p, _ in classes])
sizes = np.array([len(o) for _, o in classes])
number_b = np.array([sum(p) for p, _ in classes])
boltzmann = np.exp(-class_energy / kt)
partition = float(sizes @ boltzmann)
populations = sizes * boltzmann / partition
coverage = float(populations @ number_b) / 4
unlike = np.array([sum(unlike_bonds(p)[:2]) for p, _ in classes])
unlike_fraction = float(populations @ unlike) / 8
equal_weight = boltzmann / boltzmann.sum()
equal_coverage = float(equal_weight @ number_b) / 4


def transfer(width, g=G, w=W):
    bits = (np.arange(2**width)[:, None] >> np.arange(width)) & 1
    across = (bits != np.roll(bits, 1, axis=1)).sum(axis=1)
    along = (bits[:, None, :] != bits[None, :, :]).sum(axis=2)
    row = g * bits.sum(axis=1) + w * across
    matrix = np.exp(-(0.5 * (row[:, None] + row[None, :]) + w * along) / kt)
    return bits, across, along, matrix


def leading(matrix):
    n = len(matrix)
    values, vectors = eigh(matrix, subset_by_index=[n - 1, n - 1])
    return values[0], vectors[:, 0]


def strip_averages(width):
    bits, across, along, matrix = transfer(width)
    value, vector = leading(matrix)
    prob = vector**2
    cover = prob @ bits.sum(axis=1) / width
    mixed = prob @ across + vector @ (matrix * along) @ vector / value
    return float(cover), float(mixed / (2 * width))


trace_two = np.trace(np.linalg.matrix_power(transfer(2)[3], 2))
assert abs(partition / trace_two - 1) < 1e-12
trace_three = np.trace(np.linalg.matrix_power(transfer(3)[3], 3))
explicit_three = sum(np.exp(-energy(p, size=3) / kt)
                     for p in product((0, 1), repeat=9))
assert abs(trace_three / explicit_three - 1) < 1e-11


def strip_free_energy(g, w):
    return -kt * np.log(leading(transfer(6, g, w)[3])[0]) / 6


step = 0.01
slope_g = (strip_free_energy(G + step, W)
           - strip_free_energy(G - step, W)) / (2 * step)
slope_w = (strip_free_energy(G, W + step)
           - strip_free_energy(G, W - step)) / (2 * step)
assert np.allclose([slope_g, slope_w / 2], strip_averages(6), atol=1e-6)
strip8, strip10 = strip_averages(8), strip_averages(10)
# remaining finite-width effect must be far below the small-cell error
assert max(abs(a - b) for a, b in zip(strip8, strip10)) < 3e-3

checker = next(i for i, (p, _) in enumerate(classes)
               if sum(p) == 2 and sum(unlike_bonds(p)[:2]) == 8)
checker_orbit = classes[checker][1]


def checker_share(shares):
    return sum(shares[p] for p in checker_orbit)


assert abs(checker_share(pattern_shares()) - populations[checker]) < 1e-12
aniso = pattern_shares(wx=wx, wy=wy)
row_stripe, column_stripe = (0, 0, 1, 1), (0, 1, 0, 1)
stripe_gap = energy(column_stripe, wx, wy) - energy(row_stripe, wx, wy)
diag = pattern_shares(wd=W_DIAGONAL)
hot = pattern_shares(HOT)
spacing = LATTICE_NM / np.sqrt(2)
area = spacing**2

print("labelled patterns:", len(patterns))
print("site permutations (site order 00,10,01,11):")
for perm in sorted(square, key=lambda p: -len(cycle_lengths(p))):
    c = len(cycle_lengths(perm))
    kind = "translation" if perm in translations else "point/mixed"
    print(f"  {perm} cycles {c} fixed {2**c} {kind}")
for name, group in (("translations", translations), ("square, 8", square),
                    ("square, 32", square_full)):
    total = sum(2 ** len(cycle_lengths(p)) for p in group)
    print(f"{name}: fixed sum {total} / {len(group)} = {burnside(group, 2)}")
print("classes by number of B, translations:", inventories[0])
print("classes by number of B, square:", inventories[1])
print("three labels, translations and square:", three_label_counts)
print("CdSe (001) point operations:", len(face_ops), "classes:", face_classes)
print("tilted B, labelled patterns:", len(TILTS)**4, "classes:", tilt_classes)
print(f"T = {TEMPERATURE:.0f} K, kT = {kt:.2f} meV")
print(f"G = {G:.0f} meV per B, W = {W:.0f} meV per unlike bond")
print("pattern, orbit size, unlike bonds, energy/meV, population:")
for i, (pattern, _) in enumerate(classes):
    text = "".join(map(str, pattern))
    print(f"  {text} {sizes[i]} {unlike[i]} {class_energy[i]:.0f}"
          f" {populations[i]:.4f}")
print(f"partition function: {partition:.2f}")
print(f"coverage by B: {coverage:.4f}")
print(f"unlike-bond fraction: {unlike_fraction:.4f}")
print(f"equal class weights: checkerboard {equal_weight[checker]:.4f},"
      f" coverage {equal_coverage:.4f}")
print(f"strip width 8: coverage {strip8[0]:.4f}, unlike {strip8[1]:.4f}")
print(f"strip width 10: coverage {strip10[0]:.4f}, unlike {strip10[1]:.4f}")
print(f"axis difference {ANISOTROPY:.0f} meV: stripe gap {stripe_gap:.0f} meV")
print(f"  row stripes {2 * aniso[row_stripe]:.4f},"
      f" column stripes {2 * aniso[column_stripe]:.4f}")
print(f"diagonal {W_DIAGONAL:.0f} meV: checkerboard {checker_share(diag):.4f},"
      f" coverage {coverage_of(diag):.4f}")
print(f"at {HOT:.0f} K: checkerboard {checker_share(hot):.4f},"
      f" coverage {coverage_of(hot):.4f}")
print(f"vacant sites {100 * VACANT:.0f} %: cells with a vacancy"
      f" {100 * (1 - (1 - VACANT)**4):.1f} %")
print(f"rough lattice constant {LATTICE_NM:.2f} nm, spacing {spacing:.3f} nm")
print(f"area per site {area:.3f} nm2, sites {1 / area:.2f} per nm2")
print(f"B ligands: {coverage / area:.2f} per nm2")
print(f"rough chain section {CHAIN_NM2:.2f} nm2, ratio to site area"
      f" {CHAIN_NM2 / area:.2f}")
print("tests ok")
```

Running it gives:

```
labelled patterns: 16
site permutations (site order 00,10,01,11):
  (0, 1, 2, 3) cycles 4 fixed 16 translation
  (0, 2, 1, 3) cycles 3 fixed 8 point/mixed
  (3, 1, 2, 0) cycles 3 fixed 8 point/mixed
  (1, 0, 3, 2) cycles 2 fixed 4 translation
  (2, 3, 0, 1) cycles 2 fixed 4 translation
  (3, 2, 1, 0) cycles 2 fixed 4 translation
  (1, 3, 0, 2) cycles 1 fixed 2 point/mixed
  (2, 0, 3, 1) cycles 1 fixed 2 point/mixed
translations: fixed sum 28 / 4 = 7
square, 8: fixed sum 48 / 8 = 6
square, 32: fixed sum 192 / 32 = 6
classes by number of B, translations: [1, 1, 3, 1, 1]
classes by number of B, square: [1, 1, 2, 1, 1]
three labels, translations and square: (27, 21)
CdSe (001) point operations: 4 classes: 7
tilted B, labelled patterns: 625 classes: 36
T = 300 K, kT = 25.85 meV
G = 10 meV per B, W = -15 meV per unlike bond
pattern, orbit size, unlike bonds, energy/meV, population:
  0000 1 0 0 0.0064
  0001 4 4 -50 0.1772
  0011 4 4 -40 0.1204
  0110 2 8 -100 0.6129
  0111 4 4 -30 0.0817
  1111 1 0 40 0.0014
partition function: 156.15
coverage by B: 0.4736
unlike-bond fraction: 0.8026
equal class weights: checkerboard 0.7492, coverage 0.4793
strip width 8: coverage 0.4641, unlike 0.6629
strip width 10: coverage 0.4641, unlike 0.6625
axis difference 4 meV: stripe gap 16 meV
  row stripes 0.0815, column stripes 0.0439
diagonal -3 meV: checkerboard 0.4584, coverage 0.4697
at 350 K: checkerboard 0.5336, coverage 0.4718
vacant sites 5 %: cells with a vacancy 18.5 %
rough lattice constant 0.61 nm, spacing 0.431 nm
area per site 0.186 nm2, sites 5.37 per nm2
B ligands: 2.55 per nm2
rough chain section 0.20 nm2, ratio to site area 1.07
tests ok
```
